Cubic neutrality law for three-dimensional Dirac and Weyl nodes

STATEMENT

Let a gapless crystal have g untilted Weyl cones with their nodes at one common energy, and let vx, vy, vz be the principal velocities of each cone. Write W = ħ³ vx vy vz, let k be the Boltzmann constant, and measure the chemical potential μ from the nodes. Then the electron density n and the hole density p satisfy

(1) n − p = g [μ³ + π² μ (kT)²] / (6π² W).

With fully ionised donors of density ND and acceptors of density NA, the net doping is N = ND − NA and neutrality requires n − p = N. It follows that:

(2) μ = (2πkT/√3) sinh{ (1/3) arsinh[ 3√3 μ₀³ / (2(πkT)³) ] }, where μ₀³ = 6π² W N/g.

(3) At N = 0, n = p = ni = 3ζ(3) g (kT)³ / (4π² W).

(4) At fixed N and T → ∞, μ → 6WN / [g (kT)²], in the sense that the ratio of the two sides tends to 1 for N ≠ 0.

(5) At any doping, np ≤ ni².

PREMISES AND CONVENTIONS

a) Near a node, with wavevector q measured from it along the principal axes, the Hamiltonian of one cone is H = ±ħ(vx qx σx + vy qy σy + vz qz σz). The σ are Pauli matrices, the velocities are positive, and the sign is the chirality.
b) This linear form is used at all energies.
c) A Dirac node is two Weyl cones of opposite chirality at the same point, so it contributes 2 to g. No further spin factor is applied.
d) The states are occupied independently according to the Fermi–Dirac distribution.
e) The undoped crystal is neutral when all lower branches are full and all upper branches are empty.
f) T > 0, and every dopant is singly ionised at every temperature considered.

PROOF

Step 1. Density of states.
The Pauli matrices anticommute and square to the unit matrix, so H² = ħ²(vx²qx² + vy²qy² + vz²qz²) times the unit matrix. Since H has zero trace, its eigenvalues are ±E with E = ħ√(vx²qx² + vy²qy² + vz²qz²).

The upper-branch states below energy E fill an ellipsoid with semi-axes E/(ħvx), E/(ħvy) and E/(ħvz). Its volume is 4πE³/(3W). Division by (2π)³ gives E³/(6π²W) states per unit volume and cone. Differentiating and multiplying by g gives

D(E) = g E² / (2π² W).

The lower branch has the same density at −E. The orientation of the ellipsoid does not enter, so differently oriented cones with the same principal velocities contribute equally.

Step 2. Carrier densities.
A state at −E is empty with probability 1 − 1/(exp[(−E−μ)/kT] + 1) = 1/(exp[(E+μ)/kT] + 1). Set x = E/kT, η = μ/kT, f(y) = 1/(e^y + 1), and

J(η) = ∫₀^∞ x² f(x−η) dx, A = g (kT)³ / (2π² W).

Then n = A J(η) and p = A J(−η).

Step 3. Two integrals.
For y > 0, a finite geometric sum gives

f(y) = Σ_{m=1}^{M} (−1)^{m+1} e^{−my} + (−1)^M e^{−My} f(y).

Because f(y) ≤ e^{−y}, the last term has magnitude at most e^{−(M+1)y}. Multiplied by y^s and integrated, it contributes at most s!/(M+1)^{s+1}, which vanishes as M → ∞ for s = 1 and s = 2. Hence

∫₀^∞ y^s f(y) dy = s! Σ_{m=1}^{∞} (−1)^{m+1}/m^{s+1} = s! (1 − 2^{−s}) ζ(s+1).

The second equality holds because the alternating sum is the full sum ζ(s+1) minus twice its even terms, which add up to 2^{−s−1} ζ(s+1). With ζ(2) = π²/6, the two cases are

∫₀^∞ y f(y) dy = π²/12, ∫₀^∞ y² f(y) dy = 3ζ(3)/2.

Step 4. The difference J(η) − J(−η).
Take η ≥ 0. The substitution y = x − η gives

J(η) = ∫_{−η}^0 (y+η)² f(y) dy + ∫₀^∞ (y+η)² f(y) dy.

In the first part put y = −u and use f(−u) = 1 − f(u). It becomes

∫₀^η (η−u)² [1 − f(u)] du = η³/3 − ∫₀^η (u−η)² f(u) du.

The substitution y = x + η in the hole integral gives

J(−η) = ∫_η^∞ (y−η)² f(y) dy.

On subtraction, the integrals of (y−η)² f(y) over (0, η) and (η, ∞) join into one over (0, ∞):

J(η) − J(−η) = η³/3 + ∫₀^∞ [(y+η)² − (y−η)²] f(y) dy
= η³/3 + 4η ∫₀^∞ y f(y) dy
= (η³ + π²η)/3.

Both ends of this chain are odd in η, so the result also holds for η < 0. Multiplication by A and insertion of η = μ/kT give (1). No expansion in μ/kT or kT/μ has been made.

Step 5. Solution for the chemical potential.
Neutrality reads p + ND = n + NA, or n − p = N. With (1) it becomes

(6) μ³ + (πkT)² μ = μ₀³.

The left side increases strictly with μ from −∞ to ∞, so there is one real root. Put μ = (2πkT/√3) sinh θ. The left side is then

[2(πkT)³/(3√3)] (4 sinh³θ + 3 sinh θ) = [2(πkT)³/(3√3)] sinh 3θ.

Equating this to μ₀³ and solving for θ gives (2). Donors and acceptors enter μ through their difference, so adding equal densities of both leaves μ, n and p unchanged.

Step 6. Intrinsic density.
For N = 0 the root of (6) is μ = 0. Then n = p = A J(0), and J(0) = 3ζ(3)/2 from Step 3. This is (3), and it makes ni proportional to T³.

Step 7. High and low temperature.
Factoring (6) gives

(7) μ = [μ₀³/(πkT)²] / [1 + (μ/πkT)²].

The denominator is at least 1, so |μ| ≤ |μ₀|³/(πkT)². Therefore μ/(πkT) → 0 as T → ∞ at fixed N, and the denominator tends to 1. Since μ₀³/(πkT)² = 6WN/[g(kT)²], this proves (4): μ falls as 1/T².

For N ≠ 0 and T → 0, set r = μ/μ₀ and τ = (πkT/μ₀)², so that r³ + τr = 1. At τ = 0, r = 1. Differentiation gives dr/dτ = −r/(3r² + τ), which equals −1/3 there. Hence μ = μ₀ − (πkT)²/(3μ₀) + O(T⁴), and μ₀ is the chemical potential at zero temperature.

Step 8. Product of the densities.
The logarithm of the integrand of J is 2 ln x − ln(1 + e^{x−η}), which is jointly concave in x > 0 and η. By Prékopa's theorem, the integral over x of such a log-concave function is log-concave in η. Thus J(η) J(−η) ≤ J(0)², and multiplication by A² gives (5). For given N, inserting n = p + N yields p ≤ √(N²/4 + ni²) − N/2.

NUMERICAL ILLUSTRATION: A MODEL OF Pb₁₋ₓSnₓTe AT GAP CLOSURE

The model has an assumed number of 4 equivalent Dirac nodes, hence g = 8. The assumed principal velocities are vx = vy = 6 × 10⁵ m/s and vz = 2 × 10⁵ m/s. The prescribed conditions are T = 300 K, ND = 5 × 10¹⁷ cm⁻³ and NA = 2 × 10¹⁷ cm⁻³, so N = 3.00 × 10¹⁷ cm⁻³.

The thermal energy is kT = 25.9 meV, and the definition in (2) gives μ₀ = 35.7 meV. The closed form (2) then gives

μ = 6.86 meV, η = μ/kT = 0.265.

The high-temperature form (4) gives 6.91 meV. By (7), it exceeds μ by the factor 1 + (μ/πkT)² = 1.007.

From (3), ni = 6.15 × 10¹⁷ cm⁻³. The Fermi integrals of Step 2 give

n = 7.82 × 10¹⁷ cm⁻³, p = 4.82 × 10¹⁷ cm⁻³.

Their difference is N, as neutrality requires, and np/ni² = 0.996, in accordance with (5). These values belong to the model with the assumed node number and velocities.